# Radiative coefficient of silicon from its phonon-assisted edge, compared with GaAs: a program that tests the result

```python
# Radiative coefficient B = R0/ni^2 from the van Roosbroeck-Shockley (vRS) relation
#   R0 = int dw n^2 w^2 alpha(w) / (pi^2 c^2 (exp(w/T)-1)),  Hartree units, kB = 1.
# Indirect edge (phonon energy Om, occupation N, second-order strength S2):
#   B = (2 n S2/c^3) G [(N+1)(Eg-Om+1.5T+em) + N(Eg+Om+1.5T+em)]
# Direct edge: B = sum_j w_j (2 n p2/c^3) (2 pi/((me+mj)T))^1.5 G_j (Eg+em_j)
# G: thermal Coulomb enhancement, em: mean relative-motion energy (G=1, em=1.5T if free),
# R: exciton Rydberg, g: valleys, n: refractive index, p2: squared momentum element per axis.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
c = 1/sc.alpha
pc = sc.physical_constants
Eh, a0, t0 = pc['Hartree energy'][0], pc['Bohr radius'][0], pc['atomic unit of time'][0]
cm = a0*100
B_unit = cm**3/t0
T = sc.k*300/Eh

def gl(a, b, m):
    x, w = np.polynomial.legendre.leggauss(m)
    return 0.5*(b-a)*x+0.5*(a+b), 0.5*(b-a)*w
def integ(f, a, b, pts=None):
    return quad(f, a, b, points=pts, epsabs=0, epsrel=1e-7, limit=1500)[0]
def close(a, b, tol): return abs(a/b-1) < tol
def show(label, v, unit=''): print(f"{label} = {v:.4g} {unit}".rstrip())
def bose(Om): return 1/np.expm1(Om/T)
def fermi(x): return 1/(np.exp(x/T)+1)
def h_cont(E, R):
    return np.sqrt(E) if R == 0 else 2*pi*np.sqrt(R)/(-np.expm1(-2*pi*np.sqrt(R/E)))

th, wth = gl(0, pi/2, 64)
jj = np.arange(1, 61.)
def edge_F(x, R):
    tot = 0.0
    if R > 0:   # levels above j = 60 are lumped at the continuum edge
        tot += 4*pi*R**1.5*(np.sum(np.sqrt(np.maximum(x+R/jj**2, 0))/jj**3)
                            + np.sqrt(max(x, 0))/(2*60.5**2))
    if x > 0:
        tot += np.sum(wth*h_cont(x*np.sin(th)**2, R)*2*x**1.5*np.sin(th)*np.cos(th)**2)
    return tot
def enhancement(R):
    if R == 0: return 1.0, 1.5*T
    s, w = gl(0, np.sqrt(60*T), 200)
    j = np.arange(1, 20001.)
    E = np.concatenate([s**2, -R/j**2])
    wt = np.concatenate([w*2*s*h_cont(s**2, R), 4*pi*R**1.5/j**3])*np.exp(-E/T)
    return wt.sum()/(np.sqrt(pi)/2*T**1.5), (wt*E).sum()/wt.sum()
def K_of(S2, m): return 4*m['g']*S2*(m['mc']*m['mv'])**1.5/(pi**2*m['n']*c)
def alpha_ind(w, S2, m, R):
    N = bose(m['Om'])
    return K_of(S2, m)/w*(N*edge_F(w-m['Eg']+m['Om'], R)+(N+1)*edge_F(w-m['Eg']-m['Om'], R))
def B_ind(S2, m, R):
    G, em = enhancement(R); N = bose(m['Om']); e = m['Eg']+1.5*T+em
    return 2*m['n']*S2/c**3*G*((N+1)*(e-m['Om'])+N*(e+m['Om']))
def ni2(Eg, dos): return 4*(T/(2*pi))**3*dos*np.exp(-Eg/T)
def planck(w, n): return n**2*w**2/(pi**2*c**2)/np.expm1(w/T)
def spont_ind(S2, m, Fc, Fv):
    # k-space spontaneous emission with Fermi functions; returns R, n, p
    kc, wc = gl(0, np.sqrt(120*T*m['mc']), 200); kv, wv = gl(0, np.sqrt(120*T*m['mv']), 200)
    Ec, Ev = m['Eg']+kc**2/(2*m['mc']), kv**2/(2*m['mv'])
    dc = m['g']*wc*kc**2/(2*pi**2)*fermi(Ec-Fc); dv = wv*kv**2/(2*pi**2)*fermi(Ev+Fv)
    N = bose(m['Om']); E = Ec[:, None]+Ev[None, :]
    rate = 4*m['n']*S2/c**3*((N+1)*(E-m['Om'])+N*(E+m['Om']))
    return 2*dc@rate@dv, 2*dc.sum(), 2*dv.sum()

# spontaneous rate by an explicit mode sum in a dispersive medium
nd = lambda w: 3.5+20*(w-0.04)
w0, sg, pv = 0.04, 1e-4, np.array([0.3, -0.5, 0.7])
ct, wct = gl(-1, 1, 12); ang = 0.0
for x, wx in zip(ct, wct):
    st = np.sqrt(1-x*x)
    for ph in np.arange(12)*2*pi/12:
        e1 = np.array([x*np.cos(ph), x*np.sin(ph), -st]); e2 = np.array([-np.sin(ph), np.cos(ph), 0])
        ang += wx*2*pi/12*((e1@pv)**2+(e2@pv)**2)
kk, wk = gl(nd(w0-8*sg)*(w0-8*sg)/c, nd(w0+8*sg)*(w0+8*sg)/c, 80); rad = 0.0
for k, wt in zip(kk, wk):
    w = brentq(lambda y: nd(y)*y/c-k, 0.02, 0.06, xtol=1e-15); d = 1e-6
    deps = ((w+d)*nd(w+d)**2-(w-d)*nd(w-d)**2)/(2*d)
    A2 = w/(2/(8*pi)*(deps*w**2/c**2+k**2))   # one photon carries energy w
    rad += wt*k**2*A2/c**2*np.exp(-(w-w0)**2/(2*sg**2))/(sg*np.sqrt(2*pi))
assert close(2*pi*rad*ang/(2*pi)**3, 4*nd(w0)*w0*(pv@pv/3)/c**3, 1e-4)

# eps2 prefactor 4 pi^2/w^2: Kramers-Kronig sum against finite-field polarizability
hx = 0.05; x = np.arange(-8, 8+hx/2, hx); off = -np.ones(len(x)-1)/(2*hx**2)
dg = 1/hx**2+x**2/2+0.1*x**4
ev, U = eigh_tridiagonal(dg, off)
u0 = np.concatenate([[0], U[:, 0], [0]]); p0 = U[:, 1:].T@((u0[2:]-u0[:-2])/(2*hx))
E0 = lambda F: eigh_tridiagonal(dg+F*x, off, eigvals_only=True)[0]
pol = -(E0(0.01)+E0(-0.01)-2*E0(0))/1e-4
assert close(2/pi*np.sum(4*pi**2*p0**2/(ev[1:]-ev[0])**3), 4*pi*pol, 1e-3)

# second-order amplitude a b / D from the avoided crossing of a three-level model
a_, b_, D_ = 1e-3, 1.5e-3, 0.085
def gap(d):
    e = np.linalg.eigvalsh(np.array([[0, a_, 0], [a_, D_, b_], [0, b_, d]])); return e[1]-e[0]
mn = minimize_scalar(gap, bounds=(-2e-4, 2e-4), method='bounded', options={'xatol': 1e-10})
assert close(mn.fun/2, a_*b_/D_, 1e-3)
assert close(integ(lambda E: np.sqrt(E*(0.003-E)), 0, 0.003), pi*0.003**2/8, 1e-6)
assert close(edge_F(0.003, 0), pi*0.003**2/8, 1e-8)

# G and em by diagonalizing the s-wave Coulomb problem (exciton units, Rydberg 1/2)
def G_grid(Tx, h):
    r = h*np.arange(1, int(round(30/h)))
    e, V = eigh_tridiagonal(1/h**2-1/r, -np.ones(len(r)-1)/(2*h**2))
    wt = ((4*V[0]-V[1])/(2*h))**2/h/(4*pi)*np.exp(-e/Tx)
    return np.array([(2*pi/Tx)**1.5*wt.sum(), (wt*e).sum()/wt.sum()/Tx])

Si = dict(Eg=0.041, Om=0.0022, n=3.5, g=6, mc=0.32, mv=1.0); R_Si = 0.00055
Eg, n, EP, me, mh, eps = 0.052, 3.6, 0.9, 0.07, np.array([0.5, 0.08]), 13.0
p2 = EP/6; mu = me*mh/(me+mh); R_Ga = mu/(2*eps**2)
for R in (R_Si, R_Ga[0], R_Ga[1]):
    Tx = 0.5*T/R; ex = (4*G_grid(Tx, 0.02)-G_grid(Tx, 0.04))/3; G, em = enhancement(R)
    assert close(ex[0], G, 1e-3) and abs(ex[1]-em/T) < 2e-3

# narrow-gap degenerate case: vRS with the net alpha is exact, the empty-band alpha fails
ng = dict(Si, Eg=3*T, Om=T); mu_F = 2.5*T; Nn = bose(T)
def alpha_net(w):
    tot = 0.0
    for xx, up, dn in ((w-2*T, Nn, Nn+1), (w-4*T, Nn+1, Nn)):
        if xx > 0:
            fc = fermi(3*T+xx*np.sin(th)**2-mu_F); fh = fermi(xx*np.cos(th)**2+mu_F)
            tot += np.sum(wth*2*xx**2*(np.sin(th)*np.cos(th))**2*(up*(1-fc)*(1-fh)-dn*fc*fh))
    return K_of(1, ng)/w*tot
R_k = spont_ind(1, ng, mu_F, mu_F)[0]
assert close(integ(lambda w: planck(w, 3.5)*alpha_net(w), 2*T, 60*T, [4*T]), R_k, 1e-5)
empty = integ(lambda w: planck(w, 3.5)*alpha_ind(w, 1, ng, 0), 2*T, 60*T, [4*T])/R_k
assert empty > 1.1

# silicon-like example
w_cal, a_cal = 2*pi*c/(1e-6/a0), 3e-7
ni2_Si = ni2(Si['Eg'], Si['g']*(Si['mc']*Si['mv'])**1.5); S2, BS = {}, {}
for R in (0, R_Si):
    S2[R] = a_cal/alpha_ind(w_cal, 1, Si, R); BS[R] = B_ind(S2[R], Si, R)
    lo = Si['Eg']-Si['Om']-R
    pts = {Si['Eg']+s*Si['Om']-R*q for s in (-1, 1) for q in [0]+list(1/jj**2)}
    pts = sorted(q for q in pts if q > lo+1e-12)
    R0 = integ(lambda w: planck(w, Si['n'])*alpha_ind(w, S2[R], Si, R), lo, lo+60*T, pts)
    assert close(R0/ni2_Si, BS[R], 1e-4)
Rk, ne, nh = spont_ind(S2[0], Si, Si['Eg']-15*T, 15*T)
assert close(Rk/(ne*nh), BS[0], 1e-5)

# GaAs-like example
wj = mh**1.5/np.sum(mh**1.5); lam3 = (2*pi/((me+mh)*T))**1.5; BG = []
for Rs in (0*R_Ga, R_Ga):
    ge = [enhancement(R) for R in Rs]
    B = sum(wj[i]*2*n*p2/c**3*lam3[i]*ge[i][0]*(Eg+ge[i][1]) for i in (0, 1)); BG.append(B)
    pre = lambda w, i: 2*p2*(2*mu[i])**1.5/(w*n*c)
    al = lambda w: sum(pre(w, i)*h_cont(w-Eg, Rs[i]) for i in (0, 1))
    R0 = integ(lambda w: planck(w, n)*al(w), Eg, Eg+60*T); j = np.arange(1, 5001.)
    for i in (0, 1):
        wl = Eg-Rs[i]/j**2; R0 += np.sum(planck(wl, n)*pre(wl, i)*4*pi*Rs[i]**1.5/j**3)
    assert close(R0/ni2(Eg, me**1.5*np.sum(mh**1.5)), B, 1e-5)
k, wk = gl(0, np.sqrt(120*T*0.5), 400); dk = wk*k**2/(2*pi**2); fc = fermi(k**2/(2*me)+15*T)
fh = [fermi(k**2/(2*m)+15*T) for m in mh]
Rk = sum(2*np.sum(dk*4*n*p2/c**3*(Eg+k**2/(2*mu[i]))*fc*fh[i]) for i in (0, 1))
assert close(Rk/(2*np.sum(dk*fc)*2*np.sum(dk*(fh[0]+fh[1]))), BG[0], 1e-5)
w = Eg+T; eps2 = sum(2*p2*(2*mu[i])**1.5*h_cont(T, R_Ga[i])/w**2 for i in (0, 1))
assert close(2*w*np.sqrt(n**2+1j*eps2).imag/c, al(w), 1e-3)

scan = []
for e_, mv_, om_, ac in itertools.product((0.0405, 0.0415), (0.6, 1.0), (0.0007, 0.0022), (2.5e-7, 3.5e-7)):
    m = dict(Si, Eg=e_, mv=mv_, Om=om_); scan.append(B_ind(ac/alpha_ind(w_cal, 1, m, R_Si), m, R_Si))
assert 1e-15 < BS[R_Si]*B_unit < 1e-14 and BS[0] < BS[R_Si]
assert 4.5 < np.log10(BG[0]/BS[0]) < 6 and 4.5 < np.log10(BG[1]/max(scan)) < 6

N = bose(Si['Om']); GS, eS = enhancement(R_Si); Ddef, rho, Delta = 0.1, 380.0, 0.125
show("T (300 K)", T, "Ha"); show("c", c, "a.u."); show("atomic unit of B", B_unit, "cm3/s")
print(f"Si rough inputs: Eg={Si['Eg']} Ha, Om={Si['Om']} Ha, R={R_Si} Ha, n={Si['n']}")
print(f"Si rough inputs: g={Si['g']}, mc={Si['mc']} me, mv={Si['mv']} me")
show("calibration photon energy (1.0 um)", w_cal, "Ha")
print(f"rough calibration alpha = {a_cal:.1e} 1/bohr = {a_cal/cm:.2g} 1/cm")
show("phonon occupation N", N); show("Si ni", np.sqrt(ni2_Si)/cm**3, "1/cm3")
show("Si R/T", R_Si/T); show("Si G", GS); show("Si em", eS, "Ha")
for R, nm in ((0, "free"), (R_Si, "exciton")):
    show(f"Si {nm} F(phonon absorbed)", edge_F(w_cal-Si['Eg']+Si['Om'], R), "Ha^2")
    show(f"Si {nm} F(phonon emitted)", edge_F(w_cal-Si['Eg']-Si['Om'], R), "Ha^2")
    show(f"Si {nm} K", K_of(S2[R], Si), "1/(Ha bohr)"); show(f"Si {nm} S2", S2[R], "a.u.")
    print(f"Si {nm} B = {BS[R]:.4g} a.u. = {BS[R]*B_unit:.3g} cm3/s")
e = Si['Eg']+1.5*T+eS
show("share of phonon-emission light", (N+1)*(e-Si['Om'])/((N+1)*(e-Si['Om'])+N*(e+Si['Om'])))
print(f"GaAs rough inputs: Eg={Eg} Ha, EP={EP} Ha, n={n}, eps={eps}")
print(f"GaAs rough inputs: me={me}, mhh={mh[0]}, mlh={mh[1]} (me)")
show("GaAs p2", p2, "a.u.")
for i, nm in ((0, "hh"), (1, "lh")):
    G, em = enhancement(R_Ga[i])
    print(f"{nm}: mu={mu[i]:.4g} me, w={wj[i]:.4g}, lambda^3={lam3[i]:.4g} bohr^3")
    print(f"{nm}: R={R_Ga[i]:.4g} Ha, G={G:.4g}, em={em:.4g} Ha")
show("GaAs exciton alpha at Eg+T", al(Eg+T), "1/bohr")
for B, nm in zip(BG, ("free", "exciton")):
    print(f"GaAs {nm} B = {B:.4g} a.u. = {B*B_unit:.3g} cm3/s")
for lab, r in (("free/free", BG[0]/BS[0]), ("exciton/exciton", BG[1]/BS[R_Si]),
               ("free GaAs/exciton Si", BG[0]/BS[R_Si])):
    print(f"ratio {lab} = {r:.3g}, log10 = {np.log10(r):.2f}")
show("weighted lambda^3", wj@lam3, "bohr^3")
show("inferred V_ph = S2/p2 (exciton)", S2[R_Si]/p2, "bohr^3")
show("(2N+1) V_ph", (2*N+1)*S2[R_Si]/p2, "bohr^3")
show("lambda^3/((2N+1) V_ph)", wj@lam3/((2*N+1)*S2[R_Si]/p2))
print(f"model D={Ddef} Ha/bohr, Delta={Delta} Ha, rough rho={rho} me/bohr^3")
show("estimated V_ph", Ddef**2/(2*rho*Si['Om']*(Delta-Si['Eg'])**2), "bohr^3")
print("scan: Eg .0405/.0415, mv .6/1, Om .0007/.0022, alpha 2.5e-7/3.5e-7 (a.u.)")
print(f"scan Si exciton B: {min(scan)*B_unit:.2g} to {max(scan)*B_unit:.2g} cm3/s")
print(f"scan log10 ratio: {np.log10(BG[1]/max(scan)):.2f} to {np.log10(BG[1]/min(scan)):.2f}")
show("narrow gap (Eg=3T, Om=T, mu=2.5T): empty-band/true R0", empty)
print("tests ok")
```

Printed output:

```
T (300 K) = 0.00095 Ha
c = 137 a.u.
atomic unit of B = 6.126e-09 cm3/s
Si rough inputs: Eg=0.041 Ha, Om=0.0022 Ha, R=0.00055 Ha, n=3.5
Si rough inputs: g=6, mc=0.32 me, mv=1.0 me
calibration photon energy (1.0 um) = 0.04556 Ha
rough calibration alpha = 3.0e-07 1/bohr = 57 1/cm
phonon occupation N = 0.1095
Si ni = 1.113e+10 1/cm3
Si R/T = 0.5789
Si G = 18.02
Si em = -5.254e-05 Ha
Si free F(phonon absorbed) = 1.796e-05 Ha^2
Si free F(phonon emitted) = 2.193e-06 Ha^2
Si free K = 0.003106 1/(Ha bohr)
Si free S2 = 3.384 a.u.
Si free B = 4.719e-07 a.u. = 2.89e-15 cm3/s
Si exciton F(phonon absorbed) = 7.485e-05 Ha^2
Si exciton F(phonon emitted) = 2.18e-05 Ha^2
Si exciton K = 0.0004221 1/(Ha bohr)
Si exciton S2 = 0.4599 a.u.
Si exciton B = 1.115e-06 a.u. = 6.83e-15 cm3/s
share of phonon-emission light = 0.9013
GaAs rough inputs: Eg=0.052 Ha, EP=0.9 Ha, n=3.6, eps=13.0
GaAs rough inputs: me=0.07, mhh=0.5, mlh=0.08 (me)
GaAs p2 = 0.15 a.u.
hh: mu=0.0614 me, w=0.9398, lambda^3=1.25e+06 bohr^3
hh: R=0.0001817 Ha, G=5.008, em=0.0006288 Ha
lh: mu=0.03733 me, w=0.06015, lambda^3=9.258e+06 bohr^3
lh: R=0.0001105 Ha, G=3.473, em=0.0008153 Ha
GaAs exciton alpha at Eg+T = 6.225e-05 1/bohr
GaAs free B = 0.03882 a.u. = 2.38e-10 cm3/s
GaAs exciton B = 0.1728 a.u. = 1.06e-09 cm3/s
ratio free/free = 8.23e+04, log10 = 4.92
ratio exciton/exciton = 1.55e+05, log10 = 5.19
ratio free GaAs/exciton Si = 3.48e+04, log10 = 4.54
weighted lambda^3 = 1.732e+06 bohr^3
inferred V_ph = S2/p2 (exciton) = 3.066 bohr^3
(2N+1) V_ph = 3.738 bohr^3
lambda^3/((2N+1) V_ph) = 4.632e+05
model D=0.1 Ha/bohr, Delta=0.125 Ha, rough rho=380.0 me/bohr^3
estimated V_ph = 0.8476 bohr^3
scan: Eg .0405/.0415, mv .6/1, Om .0007/.0022, alpha 2.5e-7/3.5e-7 (a.u.)
scan Si exciton B: 3.2e-15 to 2.1e-14 cm3/s
scan log10 ratio: 4.70 to 5.52
narrow gap (Eg=3T, Om=T, mu=2.5T): empty-band/true R0 = 1.206
tests ok
```
